Dear colleague,

Integrated over all chemical potentials, the orbital susceptibility of a tight-binding sheet is zero. Every diamagnetic range of filling is therefore paid for by a paramagnetic one. Below I derive this rule, then the logarithmic paramagnetism at a saddle point, and finally evaluate both for the Lieb lattice, whose dispersive bands add a paramagnetic peak at the flat-band energy.

## Premises and conventions

- The electrons are independent and have spin degeneracy $g=2$. The Zeeman energy is left out.
- A perpendicular field $B$ enters through Peierls phases alone: $H_{ij}(B)=t_{ij}e^{i\varphi_{ij}(B)}$ for $i\neq j$, with $|t_{ij}|$ and the on-site energies independent of $B$.
- $\Omega$ is the grand potential per area, $e>0$ the elementary charge, and
$$\chi=-\mu_0\left.\frac{\partial^2\Omega}{\partial B^2}\right|_{B=0}.$$
This sheet susceptibility has the unit of a length. Positive $\chi$ means paramagnetism.
- Field derivatives are taken at $T>0$. The limit $T\to0$ follows afterwards.

## 1. The sum rule

Take a finite flake. A level at $\varepsilon$ contributes
$$\omega(\varepsilon,\mu)=-k_BT\ln\!\left(1+e^{(\mu-\varepsilon)/k_BT}\right),\qquad \partial_\mu\omega=-f,$$
to the grand potential, where $f$ is the Fermi function. Define $J(\varepsilon)=\int_{-\Lambda}^{\Lambda}\omega\,d\mu$. Since $\omega$ depends on $\mu-\varepsilon$ alone, $\partial_\varepsilon^2\omega=\partial_\mu^2\omega$, and
$$J''(\varepsilon)=-\big[f\big]_{\mu=-\Lambda}^{\mu=\Lambda}\longrightarrow-1\qquad(\Lambda\to\infty).$$
On the bounded spectrum the correction is exponentially small in $\Lambda/k_BT$, together with its derivatives. Hence $J=-\varepsilon^2/2+c_1\varepsilon+c_0$ up to that correction, and the sum over levels is
$$-\tfrac12\operatorname{Tr}H^2+c_1\operatorname{Tr}H+c_0\operatorname{Tr}1 .$$
The phases cancel in
$$\operatorname{Tr}H^2=\sum_{ij}H_{ij}H_{ji}=\sum_{ij}|H_{ij}|^2 ,$$
and $\operatorname{Tr}H$ contains on-site energies alone. None of the three traces depends on $B$. Two field derivatives give
$$\boxed{\int_{-\infty}^{\infty}\chi(\mu,T)\,d\mu=0.}$$

## 2. The field expansion for one band

Let $T_{\mathbf R}$ hop by a lattice vector $\mathbf R$, with the Peierls phase of the straight path. Two hops and the direct hop enclose a triangle, so
$$T_{\mathbf R}T_{\mathbf R'}=e^{-\frac{i\theta}{2}(R_xR'_y-R_yR'_x)}\,T_{\mathbf R+\mathbf R'},\qquad |\theta|=\frac{eB}{\hbar}.$$
Assign to an operator $\sum_{\mathbf R}A_{\mathbf R}T_{\mathbf R}$ the symbol $A(\mathbf k)=\sum_{\mathbf R}A_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}$. Its trace per area is $\int A(\mathbf k)\,d^2k/(2\pi)^2$ over the Brillouin zone, because the term $\mathbf R=0$ alone has diagonal elements. Operator products become the product
$$A\star C=A\,\exp\!\Big[\tfrac{i\theta}{2}\big(\overleftarrow{\partial_x}\overrightarrow{\partial_y}-\overleftarrow{\partial_y}\overrightarrow{\partial_x}\big)\Big]\,C ,$$
where $\partial_x$ and $\partial_y$ act on $k_x$ and $k_y$.

Let $U$ be the symbol of $e^{-\tau H}$ for a band $\varepsilon(\mathbf k)$. The operator commutes with $H$, so $\partial_\tau U=-\tfrac12(\varepsilon\star U+U\star\varepsilon)$. Odd orders in $\theta$ cancel:
$$\partial_\tau U=-\varepsilon U+\frac{\theta^2}{8}\big(\varepsilon_{xx}U_{yy}-2\varepsilon_{xy}U_{xy}+\varepsilon_{yy}U_{xx}\big)+O(\theta^4).$$
Insert $U=e^{-\tau\varepsilon}(1+\theta^2v)$ and define
$$\Delta=\varepsilon_{xx}\varepsilon_{yy}-\varepsilon_{xy}^2,\qquad Q=\varepsilon_{xx}\varepsilon_y^2-2\varepsilon_{xy}\varepsilon_x\varepsilon_y+\varepsilon_{yy}\varepsilon_x^2 .$$
Then
$$\partial_\tau v=\tfrac18\left(-2\tau\Delta+\tau^2Q\right)\quad\Rightarrow\quad v=-\frac{\tau^2\Delta}{8}+\frac{\tau^3Q}{24}.$$
Under the zone integral, $\tau\varepsilon_xe^{-\tau\varepsilon}=-\partial_xe^{-\tau\varepsilon}$, and likewise for $y$. Integration by parts gives
$$\int\tau Q\,e^{-\tau\varepsilon}=\int e^{-\tau\varepsilon}\big[\partial_x(\varepsilon_{yy}\varepsilon_x-\varepsilon_{xy}\varepsilon_y)+\partial_y(\varepsilon_{xx}\varepsilon_y-\varepsilon_{xy}\varepsilon_x)\big]=2\int\Delta\,e^{-\tau\varepsilon},$$
since the third derivatives cancel. The two parts of $v$ combine to $-\tfrac18+\tfrac1{12}=-\tfrac1{24}$. For any smooth $G$,
$$\frac{\operatorname{Tr}G(H)}{\text{area}}=\int\!\frac{d^2k}{(2\pi)^2}\left[G(\varepsilon)-\frac{e^2B^2}{24\hbar^2}\,G''(\varepsilon)\,\Delta\right]+O(B^4).\tag{1}$$

The step from exponentials to $G$ is a Fourier superposition with $\tau=-is$. Continue $G$ smoothly to zero outside the spectrum, so that its Fourier weight falls faster than any power of $s$. The truncated solution violates the symmetrised equation by $O(\theta^4)$ with polynomial growth in $s$. That equation propagates an error $X$ as $e^{isH/2}Xe^{isH/2}$, which preserves its norm. The superposed remainder therefore stays $O(\theta^4)$.

## 3. The saddle point

For one band, set $G=g\,\omega$, so that $G''=g\,\partial f/\partial\varepsilon$. As $T\to0$, equation (1) becomes
$$\chi(\mu)=-\frac{\mu_0e^2g}{12\hbar^2}\int\!\frac{d^2k}{(2\pi)^2}\,\delta(\varepsilon-\mu)\,\Delta .\tag{2}$$
At a nondegenerate saddle, with principal masses $m_x$ and $m_y$ of opposite sign, $\Delta=-\hbar^4/|m_xm_y|$. The difference between $\Delta(\mathbf k)$ and this value vanishes at the saddle at least linearly in the displacement, which leaves a bounded integral there. If all saddles at the energy in question share the same $|m_xm_y|$ and no other singular points lie at that energy, then
$$\boxed{\chi(\mu)=+\frac{\mu_0e^2\hbar^2}{12\,|m_xm_y|}\,D(\mu)+\text{bounded terms},}\tag{3}$$
where $D$ is the density of states per area and energy, including spin. In coordinates that bring the dispersion to the form $ab$, the density of states contains $\int da/|a|$ with lower limit proportional to the distance from the saddle energy. So $D$, and with it $\chi$, diverges logarithmically.

## 4. The Lieb lattice reduces to one band

Place corner sites on a square lattice of constant $a$ and one edge site at the middle of each bond. Each corner couples to its four neighbouring edge sites with amplitude $t>0$, and all on-site energies are zero. Let $h$ map edge amplitudes to corner amplitudes. Then
$$H=\begin{pmatrix}0&h\\h^\dagger&0\end{pmatrix},\qquad W=hh^\dagger=t^2\big(4+T_x+T_x^\dagger+T_y+T_y^\dagger\big).$$
The 4 counts the walks from a corner to an edge site and back. The other terms are straight walks to the next corner, whose two Peierls phases multiply to that of $T_x$ or $T_y$.

Each eigenvalue $w$ of $W$ yields the pair of levels $\pm\sqrt w$. There are twice as many edge sites as corners, so one further zero level per corner remains at every $B$. This is the flat band, and its own term in $\Omega$ does not depend on the field. At $B=0$,
$$w=t^2(4+\lambda),\qquad \lambda=2\cos k_xa+2\cos k_ya .$$

The pair contributes $\omega(\sqrt w,\mu)+\omega(-\sqrt w,\mu)$. This is even in $\sqrt w$, hence smooth in $w$ even at $w=0$. Equation (1) therefore applies with $W$ in the place of $H$, and interband effects are included. With $u=w/t^2$, let $\Gamma(u)$ be the pair's contribution per spin divided by $t$. Since $\partial_\varepsilon\omega=f$,
$$\Gamma'(u)=\frac{f(t\sqrt u)-f(-t\sqrt u)}{2\sqrt u}.\tag{4}$$
The determinant of second derivatives of $w$ is $4t^4a^4\cos k_xa\cos k_ya$. Thus
$$\chi=C\int_{-4}^{4}A(\lambda)\,\Gamma''(4+\lambda)\,d\lambda,\qquad C=\frac{\mu_0e^2g\,t\,a^2}{12\hbar^2},\tag{5}$$
where $A(\lambda)$ is the zone average of $4\cos k_xa\cos k_ya$ times a delta function that fixes $\lambda$.

**The function $A$.** Put $k_xa=p+q$ and $k_ya=p-q$, with $p$ and $q$ independent and uniform. Then
$$\lambda=4\cos p\cos q,\qquad 4\cos k_xa\cos k_ya=4(\cos^2p+\cos^2q-1).$$
By the symmetry between $p$ and $q$, the second expression may be replaced by $8\cos^2p-4$. The average over $q$ of the delta function is $1/\big(\pi\sqrt{16\cos^2p-\lambda^2}\big)$ where the root is real. With $m=1-\lambda^2/16$ and $\sin p=\sqrt m\sin s$, the remaining average becomes
$$A(\lambda)=\frac1{2\pi^2}\int_0^{\pi/2}\!\frac{8(1-m\sin^2s)-4}{\sqrt{1-m\sin^2s}}\,ds=\frac{2}{\pi^2}\big[2E(m)-K(m)\big].\tag{6}$$
Here $K$ and $E$ are the complete elliptic integrals with parameter $m$. The same steps without the cosine factor give the density of $\lambda$, $\rho(\lambda)=K(m)/(2\pi^2)$. At the ends, $A(\pm4)=1/\pi$.

## 5. Susceptibility at every filling

Integrate (5) by parts, excluding a symmetric interval around $\lambda=0$ that then shrinks. $A$ is even and its singularity is logarithmic, while $\Gamma'$ is smooth, so the boundary terms at the gap vanish in the limit:
$$\frac{\chi}{C}=\frac1\pi\big[\Gamma'(8)-\Gamma'(0)\big]-\mathrm{P}\!\!\int_0^8A'(u-4)\,\Gamma'(u)\,du .$$
From (4), $\Gamma'(0)=t\,\partial f/\partial\varepsilon$ at $\varepsilon=0$, which tends to $-t\,\delta(\mu)$ as $T\to0$. For $u>0$, $\Gamma'(u)$ tends to $-1/(2\sqrt u)$ if $u>x^2$ and to zero if $u<x^2$, with $x=|\mu|/t$. For $|\mu|<2\sqrt2\,t$,
$$\frac{\chi}{C}=\frac{t}{\pi}\,\delta(\mu)-\frac1{4\sqrt2\,\pi}+\frac12\,\mathrm{P}\!\!\int_{x^2}^8\frac{A'(u-4)}{\sqrt u}\,du,\tag{7}$$
and $\chi=0$ outside the bands. Away from $\mu=0$, undoing the integration by parts gives the form suited to numbers:
$$\frac{\chi}{C}=S(x)=\frac14\int_{x^2}^8\frac{A(u-4)}{u^{3/2}}\,du-\frac{A(x^2-4)}{2x}.\tag{8}$$

**Sum rule.** Integrate (7) over $\mu/t$. The first term gives $1/\pi$. The second extends over a width $4\sqrt2$ and gives $-1/\pi$. In the third, each $u$ is present for a width $2\sqrt u$, which leaves $\mathrm P\!\int A'\,d\lambda=A(4)-A(-4)=0$. The total is zero, as Section 1 requires. The peak at the flat-band energy is paramagnetic, and the rest of the spectrum is diamagnetic on balance.

**Shape.** Equation (7) gives $dS/dx=-A'(x^2-4)$ for $x>0$. In (6), $E$ decreases and $K$ increases with $m$, so $A$ falls as $|\lambda|$ shrinks. Hence $S$ rises throughout $0<x<2$ and falls throughout $2<x<2\sqrt2$, down to the edge value $-1/(4\sqrt2\,\pi)$.

**Saddle.** At $\mu=2t$ the saddles $(0,\pi)/a$ and $(\pi,0)/a$ are reached. There the gradient of $w$ vanishes, so the second derivatives of $\sqrt w$ are those of $w$ divided by $2\sqrt w=4t$. They equal $\mp ta^2/2$, so $|m_x|=|m_y|=2\hbar^2/(ta^2)$. The density of states of the dispersive bands is
$$D(\mu)=\frac{2g|\mu|}{t^2a^2}\,\rho(x^2-4).$$
Near $x=2$, the last term of (8) gives $S=K(m)/(2\pi^2)+\text{bounded terms}=\rho+\text{bounded terms}$. Inserting the masses and $D$ into (3) gives $C\rho$ as well. The coefficient in (3) thus holds at this saddle of a three-band lattice too.

## 6. Numbers for a model Lieb sheet

Take a model sheet with assumed hopping $t=$ 0.5 eV and assumed lattice constant $a=$ 0.5 nm, at $T=0$. The saddle lies at 1 eV and the upper band edge at 1.41 eV. The scale is $C=$ 9.68 × 10⁻¹⁵ m. Equation (8) gives:

| $\mu$ (eV) | $S$ | $\chi$ (m) | Response |
|---|---|---|---|
| 0.2 | −0.171 | −1.66 × 10⁻¹⁵ | diamagnetic |
| 0.99 | 0.161 | 1.56 × 10⁻¹⁵ | paramagnetic |
| 0.999 | 0.278 | 2.69 × 10⁻¹⁵ | paramagnetic |
| 1.4 | −0.0529 | −5.12 × 10⁻¹⁶ | diamagnetic |

Between the second and third rows $\chi$ grows by 1.13 × 10⁻¹⁵ m. The leading term of (3), with the density of states above, gives 1.15 × 10⁻¹⁵ m for the same step.

The peak at $\mu=0$ has the integrated weight $Ct/\pi=$ 1.54 × 10⁻¹⁵ eV m. The remaining spectrum carries the same weight with a negative sign. With the monotonic shape found above, the signs in the table fix the sequence for $\mu>0$: diamagnetic next to the peak at $\mu=0$, paramagnetic around the saddle, and diamagnetic again up to the band edge. The sequence for $\mu<0$ is its mirror image, because (8) depends on $|\mu|$ alone.